# Migration Barriers and Equilibrium Occupations in Kinetic Monte Carlo of Interface Segregation: verification in Python

```python
# RESULT UNDER TEST
# Dopants on a lattice hop with rates nu*exp(-(S - H)/kT), where H is the energy of
# the present configuration and S the saddle energy, equal for a hop and its reverse.
# The stationary law is then exp(-H/kT)/Z, whatever the saddle energies, provided
# that the hops connect all configurations.  Rejection-free kinetic Monte Carlo
# (KMC) reproduces it when configurations are weighted by their residence time.
# H = sum of site energies + W_PAIR * (occupied neighbour pairs in plane 0).
# Plane 0 is the interface; eps = site energy; saddle = energy at the top of a link.
# Energies in eV, temperatures in K, times in s, lengths in nm unless converted.
from itertools import combinations
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import comb, gammaln

KB = sc.k / sc.e
NU = 1.0e13
T_ANNEAL = 873.0
KT = KB * T_ANNEAL
E_INT, E_SUB, W_PAIR = -0.30, -0.05, 0.05
SADDLE = 1.50
SET_A = (SADDLE, SADDLE, SADDLE)      # bulk, lateral in plane 0, crossing 0-1
SET_B = (SADDLE, 1.30, 1.65)
SPACING = 0.27
N_DOP, AREA, PLANES = 6, 16, 8
COOLING = 100.0                       # K/s
rng = np.random.default_rng(20)
MOVES = [(1, 0, 0), (-1, 0, 0), (0, 1, 0), (0, -1, 0), (0, 0, -1), (0, 0, 1)]


def build_lattice(nx, ny, nz, periodic):
    """Neighbour table; a missing neighbour points to the dummy site nx*ny*nz."""
    area = nx * ny
    n = area * nz
    nb = np.full((n, 6), n)
    for s in range(n):
        z, r = divmod(s, area)
        x, y = divmod(r, ny)
        for d, (dx, dy, dz) in enumerate(MOVES):
            u, v, t = x + dx, y + dy, z + dz
            if periodic:
                u, v = u % nx, v % ny
            if 0 <= u < nx and 0 <= v < ny and 0 <= t < nz:
                nb[s, d] = t * area + u * ny + v
    return nb


def site_energies(n, area):
    eps = np.zeros(n)
    eps[:area] = E_INT
    eps[area:2 * area] = E_SUB
    return eps


def link_saddles(nb, area, levels):
    bulk, lateral, crossing = levels
    sad = np.full(nb.shape, bulk)
    sad[:area, :4] = lateral
    sad[:area, 5] = crossing
    sad[area:2 * area, 4] = crossing
    return sad


def kmc(nb, area, levels, start, n_burn, n_run, t_obs=None):
    """Rejection-free KMC of independent replicas, one event per replica and step."""
    n = len(nb)
    reps = len(start)
    rows = np.arange(reps)
    base = rows * (n + 1)
    pos = start.copy()
    occ = np.zeros((reps, n + 1))
    occ[rows[:, None], pos] = 1.0
    occ[:, n] = 1.0                   # the dummy site is always blocked
    occ = occ.ravel()
    pair = np.zeros(nb.shape)
    pair[:area, :4] = nb[:area, :4] < n
    eps = site_energies(n, area)
    rate0 = NU * np.exp(-(link_saddles(nb, area, levels) - eps[:, None]) / KT)
    clock = np.zeros(reps)
    seen = np.full(reps, np.nan)
    dwell_sum, m0_sum, m1_sum, m0_events = np.zeros((4, reps))
    for step in range(n_burn + n_run):
        filled = occ[nb[pos] + base[:, None, None]]
        contacts = (filled * pair[pos]).sum(axis=2)
        rates = rate0[pos] * (1.0 - filled)
        rates *= np.exp(W_PAIR * contacts / KT)[:, :, None]
        cum = np.cumsum(rates.reshape(reps, -1), axis=1)
        total = cum[:, -1]
        m0 = (pos < area).sum(axis=1)
        wait = -np.log(1.0 - rng.random(reps)) / total
        if t_obs is not None:
            now = (clock <= t_obs) & (t_obs < clock + wait)
            seen[now] = m0[now]
        clock += wait
        if step >= n_burn:
            dwell = 1.0 / total       # mean residence time of this configuration
            m1 = (pos < 2 * area).sum(axis=1) - m0
            dwell_sum += dwell
            m0_sum += dwell * m0
            m1_sum += dwell * m1
            m0_events += m0
        pick = (cum <= (rng.random(reps) * total)[:, None]).sum(axis=1)
        atom, direction = pick // 6, pick % 6
        old = pos[rows, atom]
        new = nb[old, direction]
        occ[base + old] = 0.0
        occ[base + new] = 1.0
        pos[rows, atom] = new
    return dwell_sum, m0_sum, m1_sum, m0_events / max(n_run, 1), clock, seen


def ratio(num, den):
    """Pooled ratio and its standard error from independent replicas."""
    r = num.sum() / den.sum()
    k = len(num)
    return r, np.sqrt(((num - r * den) ** 2).sum() * k / (k - 1)) / den.sum()


# ---------- small network: every configuration listed, master equation solved ----
nb_s = build_lattice(3, 1, 3, False)
AREA_S, N_S = 3, 3
eps_s = site_energies(9, AREA_S)
states = list(combinations(range(9), N_S))
index = {s: i for i, s in enumerate(states)}


def energy(sites):
    pairs = sum((s in sites) and (s + 1 in sites) for s in range(AREA_S - 1))
    return sum(eps_s[s] for s in sites) + W_PAIR * pairs


H = np.array([energy(s) for s in states])
M = np.array([sum(q < AREA_S for q in s) for s in states])


def network(levels):
    sad = link_saddles(nb_s, AREA_S, levels)
    out = []
    for a, conf in enumerate(states):
        for s in conf:
            rest = tuple(q for q in conf if q != s)
            for d in range(6):
                t = nb_s[s, d]
                if t < 9 and t not in conf:
                    b = index[tuple(sorted(rest + (int(t),)))]
                    out.append((a, b, s, t, energy(rest) + sad[s, d]))
    a, b, s, t, top = map(np.array, zip(*out))
    return a, b, s, t, top


def generator(a, b, rates):
    q = np.zeros((len(H), len(H)))
    q[a, b] = rates
    np.fill_diagonal(q, -q.sum(axis=1))
    return q


def stationary(q):
    mat = q.T / np.abs(q).max()
    mat[-1] = 1.0
    rhs = np.zeros(len(q))
    rhs[-1] = 1.0
    return np.linalg.solve(mat, rhs)


def boltzmann(e, kt):
    p = np.exp(-(e - e.min()) / kt)
    return p / p.sum()


def gap_time(q):
    return 1.0 / np.sort(-np.linalg.eigvals(q).real)[1]


pi = boltzmann(H, KT)
m_eq_small = pi @ M
worst = 0.0
gen = {}
for name, levels in (("A", SET_A), ("B", SET_B)):
    a, b, src, dst, top = network(levels)
    sym = np.zeros((len(H), len(H)))
    sym[a, b] = top
    assert np.allclose(sym, sym.T, atol=1e-12)
    gen[name] = generator(a, b, NU * np.exp(-(top - H[a]) / KT))
    worst = max(worst, np.abs(stationary(gen[name]) / pi - 1).max())
noise = rng.random((len(H), len(H)))
top_random = H.max() + 1.0 + 0.2 * (noise + noise.T)[a, b]
q_random = generator(a, b, NU * np.exp(-(top_random - H[a]) / KT))
worst = max(worst, np.abs(stationary(q_random) / pi - 1).max())
assert worst < 1e-8
tau_a, tau_b = gap_time(gen["A"]), gap_time(gen["B"])
assert tau_b > 1.5 * tau_a

# law of the event chain, solved from its own transition matrix
q_a = gen["A"]
exit_rate = -np.diag(q_a)
jump = q_a / exit_rate[:, None]
np.fill_diagonal(jump, 0.0)
p_event = stationary(jump - np.eye(len(H)))
expected = pi * exit_rate / (pi @ exit_rate)
assert np.abs(p_event / expected - 1).max() < 1e-8
m_event_small = p_event @ M
assert abs(m_event_small - m_eq_small) > 0.05

# violations of the conditions
a, b, src, dst, top = network(SET_A)
good_rates = NU * np.exp(-(top - H[a]) / KT)
DELTA = 0.05
slow = np.exp(-DELTA / KT)
capture = M[b] == M[a] + 1
p_wrong = stationary(generator(a, b, np.where(capture, slow, 1.0) * good_rates))
shifted = boltzmann(H + DELTA * M, KT)
assert np.abs(p_wrong / shifted - 1).max() < 1e-8
m_wrong = p_wrong @ M
assert abs(m_wrong - m_eq_small) > 0.02


def net_current(q):
    p = stationary(q)
    flux = p[:, None] * q
    np.fill_diagonal(flux, 0.0)
    return np.abs(flux - flux.T).max() / flux.max()


one_link = (src == AREA_S) & (dst == 0)
current_good = net_current(q_a)
current_bad = net_current(generator(a, b, np.where(one_link, slow, 1.0) * good_rates))
assert current_good < 1e-9 and current_bad > 1e-4
q_cut = generator(a, b, np.where(M[a] == M[b], good_rates, 0.0))
ev_cut = np.abs(np.linalg.eigvals(q_cut))
n_sectors = int((ev_cut < 1e-10 * ev_cut.max()).sum())
assert n_sectors == len(set(M))

# KMC clock and event choice against the matrix exponential, before equilibrium
hop_rate = NU * np.exp(-SADDLE / KT)
t_obs = 2.0 / hop_rate
first = np.tile(np.array([6, 7, 8]), (20000, 1))
seen = kmc(nb_s, AREA_S, SET_B, first, 0, 80, t_obs)[5]
assert not np.isnan(seen).any()
m_t_kmc, m_t_se = seen.mean(), seen.std(ddof=1) / np.sqrt(len(seen))
m_t_exact = expm(gen["B"] * t_obs)[index[(6, 7, 8)]] @ M
assert abs(m_t_kmc - m_t_exact) < 4 * m_t_se
assert abs(m_t_exact - m_eq_small) > 20 * m_t_se

# ---------- exact occupations of the example cell --------------------------------
nb = build_lattice(4, 4, PLANES, True)
bits = (np.arange(2 ** AREA)[:, None] >> np.arange(AREA)) & 1
n_atoms = bits.sum(axis=1)
n_pairs = sum((bits * bits[:, nb[:AREA, d]]).sum(axis=1) for d in (0, 2))
DEEP = AREA * (PLANES - 2)


def exact_cell(temp, e_int=E_INT, w=W_PAIR):
    """Mean numbers in plane 0, in plane 1 and in all deeper planes."""
    kt = KB * temp
    weight = np.exp(-(e_int * n_atoms + w * n_pairs) / kt)
    q0 = np.bincount(n_atoms, weights=weight)
    z = s0 = s1 = 0.0
    for m in range(N_DOP + 1):
        for j in range(N_DOP - m + 1):
            p = q0[m] * comb(AREA, j) * np.exp(-j * E_SUB / kt)
            p *= comb(DEEP, N_DOP - m - j)
            z, s0, s1 = z + p, s0 + m * p, s1 + j * p
    return s0 / z, s1 / z, N_DOP - (s0 + s1) / z


m0_exact, m1_exact, deep_exact = exact_cell(T_ANNEAL)

# ---------- KMC of the example with two barrier sets and opposite starts ---------
REPS, BURN, RUN = 400, 3000, 5000
order = np.argsort(rng.random((REPS, AREA * (PLANES - 1))), axis=1)
start_a = order[:, :N_DOP] + AREA
start_b = np.argsort(rng.random((REPS, AREA)), axis=1)[:, :N_DOP]
res = {}
for name, levels, start in (("A", SET_A, start_a), ("B", SET_B, start_b)):
    dwell, s0, s1, ev, clock, _ = kmc(nb, AREA, levels, start, BURN, RUN)
    m0, se0 = ratio(s0, dwell)
    m1, se1 = ratio(s1, dwell)
    ev_se = ev.std(ddof=1) / np.sqrt(REPS)
    res[name] = (m0, se0, m1, se1, ev.mean(), ev_se, clock.mean())
    assert se0 < 0.1 and abs(m0 - m0_exact) < 4 * se0
    assert abs(m1 - m1_exact) < 4 * se1
    assert abs(ev.mean() - m0_exact) > 0.2
assert abs(res["A"][0] - res["B"][0]) < 4 * np.hypot(res["A"][1], res["B"][1])
assert abs(res["A"][4] - res["B"][4]) > 3 * np.hypot(res["A"][5], res["B"][5])


# ---------- noninteracting cell at fixed N against the Langmuir-McLean isotherm --
def isotherm_error(k):
    """ln(odds ratio interface/bulk) + E_INT/kT for a cell enlarged k times."""
    ni, nbulk, nd = AREA * k, AREA * (PLANES - 1) * k, N_DOP * k
    m = np.arange(0, min(ni, nd) + 1)

    def logc(n, r):
        return gammaln(n + 1) - gammaln(r + 1) - gammaln(n - r + 1)

    logp = logc(ni, m) + logc(nbulk, nd - m) - m * E_INT / KT
    p = np.exp(logp - logp.max())
    mean = (p @ m) / p.sum()
    th, x = mean / ni, (nd - mean) / nbulk
    return np.log(th * (1 - x) / (x * (1 - th))) + E_INT / KT


err1, err4, err16 = (isotherm_error(k) for k in (1, 4, 16))
assert 3.5 < err4 / err16 < 4.5


# ---------- cooling: barriers return through the freezing temperature ------------
def plane_time(temp, planes, saddle):
    """Slowest relaxation time of one atom moving between the planes."""
    e = np.zeros(planes)
    e[0], e[1] = E_INT, E_SUB
    k = np.zeros((planes, planes))
    for z in range(planes - 1):
        k[z, z + 1] = NU * np.exp(-(saddle - e[z]) / (KB * temp))
        k[z + 1, z] = NU * np.exp(-(saddle - e[z + 1]) / (KB * temp))
    np.fill_diagonal(k, -k.sum(axis=1))
    return gap_time(k)


def freeze_estimate(planes, saddle):
    def f(t):
        slope = plane_time(t - 0.5, planes, saddle) - plane_time(t + 0.5, planes, saddle)
        return np.log(COOLING * slope)
    return brentq(f, 450.0, 870.0)


def cooled_number(saddle):
    a, b, _, _, top = network((saddle,) * 3)
    p = pi.copy()
    for temp in np.arange(T_ANNEAL, 400.0, -0.5):
        q = generator(a, b, NU * np.exp(-(top - H[a]) / (KB * temp)))
        p = np.linalg.solve(np.eye(len(H)) - 0.5 / COOLING * q.T, p)
    return p @ M


frozen = []
for saddle in (SADDLE, 1.80):
    m_end = cooled_number(saddle)
    t_eff = brentq(lambda t: boltzmann(H, KB * t) @ M - m_end, 300.0, 900.0)
    t_est = freeze_estimate(3, saddle)
    assert abs(t_eff / t_est - 1) < 0.08
    frozen.append((saddle, m_end, t_eff, t_est))
assert frozen[0][1] > frozen[1][1] > m_eq_small
t_freeze = freeze_estimate(PLANES, SADDLE)

# ---------- sizes of neglected effects -------------------------------------------
theta = m0_exact / AREA
x_deep = deep_exact / DEEP
sheet = theta / (SPACING * 1e-7) ** 2
SCREEN, EPS_SI, SI_BARRIER, FILM = 0.05, 11.7, 3.5, 20.0


def screened(r):
    return sc.e / (4 * np.pi * sc.epsilon_0 * r * 1e-9) * np.exp(-r / SCREEN)


drop = sc.e * sheet * 1e4 * SPACING * 1e-9 / (EPS_SI * sc.epsilon_0)
film_time = 4 * (FILM / SPACING) ** 2 / (np.pi ** 2 * hop_rate)

print(f"Anneal temperature {T_ANNEAL:.0f} K, kT = {KT:.5f} eV, nu = {NU:.1e} 1/s")
print(f"Site energies: interface {E_INT:.2f}, next plane {E_SUB:.2f} eV")
print(f"Interface pair repulsion {W_PAIR:.2f} eV; spacing {SPACING:.2f} nm")
print(f"Cell: {AREA} sites per plane, {PLANES} planes, {N_DOP} dopants")
print("Saddles bulk/lateral/crossing, set A (eV):", *SET_A)
print("Saddles bulk/lateral/crossing, set B (eV):", *SET_B)
print(f"Bulk hop rate per direction {hop_rate:.3e} 1/s")
print(f"SMALL NETWORK: {len(states)} configurations, {N_S} atoms on 9 sites")
print(f"Largest relative deviation from Boltzmann, 3 saddle sets: {worst:.1e}")
print(f"Equilibrium interface number {m_eq_small:.4f}")
print(f"Slowest relaxation time: A {tau_a*1e3:.4f} ms, B {tau_b*1e3:.4f} ms")
print(f"Event-weighted interface number, set A: {m_event_small:.4f}")
print(f"All captures slowed by {DELTA:.2f} eV, escapes not: number {m_wrong:.4f}")
print(f"Largest net current / largest flux, valid rates: {current_good:.1e}")
print(f"Same, capture slowed in one column only: {current_bad:.2e}")
print(f"Independent stationary laws with crossings closed: {n_sectors}")
print(f"Transient at {t_obs*1e3:.4f} ms, set B: exact number {m_t_exact:.4f}")
print(f"   KMC number {m_t_kmc:.4f} +- {m_t_se:.4f}")
print(f"EXAMPLE CELL, exact: interface number {m0_exact:.4f}")
print(f"   next plane {m1_exact:.4f}, deeper planes {deep_exact:.4f}")
print(f"KMC: {REPS} replicas, {BURN} discarded + {RUN} used events each")
for name in "AB":
    r = res[name]
    print(f"Set {name}: interface {r[0]:.3f} +- {r[1]:.3f}, next {r[2]:.3f} +- {r[3]:.3f}")
    print(f"   event-weighted interface number {r[4]:.3f} +- {r[5]:.3f}")
    print(f"   mean simulated time per replica {r[6]*1e3:.2f} ms")
print(f"Interface coverage {theta:.4f}, sheet density {sheet:.3e} cm^-2")
print(f"Deep site fraction {x_deep:.5f} = {x_deep/(SPACING*1e-7)**3:.3e} cm^-3")
print(f"Coverage / deep fraction {theta/x_deep:.2f}")
print(f"Coverage without pair repulsion {exact_cell(T_ANNEAL, w=0.0)[0]/AREA:.4f}")
print(f"Isotherm log-odds error, cell x1, x4, x16: {err1:.4f} {err4:.4f} {err16:.4f}")
print(f"COOLING at {COOLING:.0f} K/s, small network:")
for saddle, m_end, t_eff, t_est in frozen:
    print(f"   saddle {saddle:.2f} eV: frozen interface number {m_end:.4f}")
    print(f"   effective temperature {t_eff:.0f} K, estimate {t_est:.0f} K")
print(f"Example cell: estimated freezing temperature {t_freeze:.0f} K")
print(f"   equilibrium coverage there {exact_cell(t_freeze)[0]/AREA:.4f}")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"Coverage with 1 k_B more interface entropy {exact_cell(T_ANNEAL, E_INT-KT)[0]/AREA:.4f}")
print(f"Screened repulsion, length {SCREEN:.2f} nm: 1st neighbour {screened(SPACING)*1e3:.1f} meV")
print(f"   2nd neighbour {screened(SPACING*np.sqrt(2))*1e3:.2f} meV")
print(f"Mean deep-site repulsion if pairs cost W there too {6*x_deep*W_PAIR*1e3:.2f} meV")
print(f"Drop over one spacing if ionised in Si (eps_r {EPS_SI}): {drop:.2f} V")
print(f"Hop time in Si, barrier {SI_BARRIER:.1f} eV, at anneal {np.exp(SI_BARRIER/KT)/NU:.1e} s")
print(f"Diffusion time through {FILM:.0f} nm film at anneal {film_time:.3f} s")
print(f"Bulk hop time at 300 K {np.exp(SADDLE/(KB*300))/NU:.1e} s")
print("all good")
```

Output:

```
Anneal temperature 873 K, kT = 0.07523 eV, nu = 1.0e+13 1/s
Site energies: interface -0.30, next plane -0.05 eV
Interface pair repulsion 0.05 eV; spacing 0.27 nm
Cell: 16 sites per plane, 8 planes, 6 dopants
Saddles bulk/lateral/crossing, set A (eV): 1.5 1.5 1.5
Saddles bulk/lateral/crossing, set B (eV): 1.5 1.3 1.65
Bulk hop rate per direction 2.191e+04 1/s
SMALL NETWORK: 84 configurations, 3 atoms on 9 sites
Largest relative deviation from Boltzmann, 3 saddle sets: 1.2e-12
Equilibrium interface number 2.3668
Slowest relaxation time: A 0.3412 ms, B 1.4682 ms
Event-weighted interface number, set A: 1.9100
All captures slowed by 0.05 eV, escapes not: number 2.1302
Largest net current / largest flux, valid rates: 3.4e-15
Same, capture slowed in one column only: 6.23e-02
Independent stationary laws with crossings closed: 4
Transient at 0.0913 ms, set B: exact number 0.1703
   KMC number 0.1677 +- 0.0028
EXAMPLE CELL, exact: interface number 4.4641
   next plane 0.3734, deeper planes 1.1625
KMC: 400 replicas, 3000 discarded + 5000 used events each
Set A: interface 4.461 +- 0.010, next 0.373 +- 0.002
   event-weighted interface number 3.940 +- 0.010
   mean simulated time per replica 41.71 ms
Set B: interface 4.474 +- 0.026, next 0.372 +- 0.006
   event-weighted interface number 4.262 +- 0.026
   mean simulated time per replica 27.49 ms
Interface coverage 0.2790, sheet density 3.827e+14 cm^-2
Deep site fraction 0.01211 = 6.152e+20 cm^-3
Coverage / deep fraction 23.04
Coverage without pair repulsion 0.3129
Isotherm log-odds error, cell x1, x4, x16: 0.0698 0.0175 0.0044
COOLING at 100 K/s, small network:
   saddle 1.50 eV: frozen interface number 2.6356
   effective temperature 650 K, estimate 641 K
   saddle 1.80 eV: frozen interface number 2.4864
   effective temperature 767 K, estimate 762 K
Example cell: estimated freezing temperature 683 K
   equilibrium coverage there 0.3225
NEGLECTED EFFECTS (rough inputs)
Coverage with 1 k_B more interface entropy 0.3261
Screened repulsion, length 0.05 nm: 1st neighbour 24.1 meV
   2nd neighbour 1.82 meV
Mean deep-site repulsion if pairs cost W there too 3.63 meV
Drop over one spacing if ionised in Si (eps_r 11.7): 1.60 V
Hop time in Si, barrier 3.5 eV, at anneal 1.6e+07 s
Diffusion time through 20 nm film at anneal 0.102 s
Bulk hop time at 300 K 1.6e+12 s
all good
```
